**Occupation of split Delta valleys in silicon**

For two lowered and four raised valleys with equal densities of states, nondegenerate electrons have the lowered-pair fraction \(f=1/(1+2e^{-D/kT})\), where \(D\) is the splitting, \(k\) Boltzmann's constant and \(T\) the temperature. The program sums Fermi occupations over three-dimensional wave vectors for differently oriented ellipsoids and finds by root search the splitting that gives \(f=0.90\). It asserts that this agrees with \(kT\ln18\) within \(10^{-7}\) eV; both print as 74.72 meV at 300 K. Further assertions cover the unsplit limit, the slope of \(f\), equal nonparabolicity, a temperature of 400 K, degenerate densities and a thin channel with one subband per valley type. The strain relation is compared with a numerical minimum of the elastic energy. The output shows that the required splitting rises to about 83 meV at \(10^{19}\) cm\(^{-3}\), and that the thin channel needs a subband spacing of about 95 meV. The silicon parameters are rough typical values.

## Verification by program

```python
"""
Result under test: for six silicon Delta valleys, two lowered and four raised
by a splitting D, with equal valley densities of states and nondegenerate
electrons, the lowered pair holds the fraction
    f = 1 / (1 + 2 exp(-D/kT)),  so  D = kT ln(2 f / (1 - f)).
For f = 0.90 this is D = kT ln 18.

Symbols: k Boltzmann constant, T temperature, mu chemical potential measured
from the lowered edge, m_l and m_t longitudinal and transverse masses,
N_v effective density of states of one valley, Xi_u and Xi_d deformation
potentials. Energies are in eV and wave numbers in 1/nm inside the program.
Material parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

temperature = 300.0
hot_temperature = 400.0
target = 0.90
m_l, m_t = 0.92, 0.19
alpha_nonparabolic = 0.5
xi_u, xi_d = 9.0, 1.0
c12_over_c11 = 0.39
full_mismatch = 0.042
dos_ratio_trial = 1.05
mu_dilute = -0.40

boltzmann_ev = const.k / const.e
kT = boltzmann_ev * temperature
kT_hot = boltzmann_ev * hot_temperature
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2


def fraction_formula(splitting, thermal):
    return 1 / (1 + 2 * np.exp(-splitting / thermal))


def splitting_formula(fraction, thermal):
    return thermal * np.log(2 * fraction / (1 - fraction))


D = splitting_formula(target, kT)

# Direct k-space sums. Unequal steps remove the cubic symmetry of the grid,
# so equal densities for rotated valleys are a real test.
steps = (0.13, 0.14, 0.15)
axes = [np.arange(-int(5 / h), int(5 / h) + 1) * h for h in steps]
k_squared = np.meshgrid(*[a**2 for a in axes], indexing="ij", sparse=True)
cell = np.prod(steps)


def valley_density(edge, heavy_axis, mu, thermal, alpha=0.0):
    """Electrons per cm^3 in one ellipsoidal valley, from a sum over k."""
    masses = [m_t, m_t, m_t]
    masses[heavy_axis] = m_l
    energy = kinetic * sum(q / m for q, m in zip(k_squared, masses))
    if alpha > 0:
        energy = (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)
    occupation = expit((mu - edge - energy) / thermal)
    return 2 * occupation.sum() * cell / (2 * np.pi)**3 * 1e21


def fraction_from_sum(splitting, mu, thermal, alpha=0.0):
    low = 2 * valley_density(0.0, 2, mu, thermal, alpha)
    high = 2 * sum(valley_density(splitting, axis, mu, thermal, alpha)
                   for axis in (0, 1))
    return low / (low + high)


D_sum = brentq(lambda s: fraction_from_sum(s, mu_dilute, kT) - target,
               0.0, 0.2, xtol=1e-12)
assert abs(D_sum - D) < 1e-7
assert abs(fraction_from_sum(0.0, mu_dilute, kT) - 1 / 3) < 1e-6
for trial in (0.02, 0.05, 0.12):
    assert abs(fraction_from_sum(trial, mu_dilute, kT)
               - fraction_formula(trial, kT)) < 1e-6

# Effective density of states of one valley.
m_d = (m_l * m_t**2)**(1 / 3)
N_v = 2 * (m_d * const.m_e * const.k * temperature
           / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
for axis in range(3):
    counted = valley_density(0.0, axis, mu_dilute, kT)
    assert abs(counted / (N_v * np.exp(mu_dilute / kT)) - 1) < 1e-6

# Sensitivity of the fraction, by finite difference of the k-space sum.
slope = target * (1 - target) / kT
dE = 1e-4
slope_sum = (fraction_from_sum(D + dE, mu_dilute, kT)
             - fraction_from_sum(D - dE, mu_dilute, kT)) / (2 * dE)
assert abs(slope_sum / slope - 1) < 1e-4

# The same nonparabolicity in all valleys changes the density, not the fraction.
f_nonparabolic = fraction_from_sum(D, mu_dilute, kT, alpha_nonparabolic)
density_gain = (valley_density(0, 2, mu_dilute, kT, alpha_nonparabolic)
                / valley_density(0, 2, mu_dilute, kT) - 1)
assert density_gain > 0.02
assert abs(f_nonparabolic - target) < 1e-6

# Higher temperature at fixed splitting.
f_hot = fraction_formula(D, kT_hot)
D_hot = splitting_formula(target, kT_hot)
assert abs(fraction_from_sum(D, mu_dilute, kT_hot) - f_hot) < 1e-5

# Degeneracy: normalized Fermi integral of order one half, with x = t^2.
t_grid = np.linspace(0, 10, 2001)


def fermi_half(eta):
    values = t_grid**2 * expit(eta - t_grid**2)
    return 4 / np.sqrt(np.pi) * values.sum() * (t_grid[1] - t_grid[0])


def inverse_fermi_half(value):
    return brentq(lambda eta: fermi_half(eta) - value, -25, 15, xtol=1e-12)


mu_degenerate = 0.02
assert abs(valley_density(0, 2, mu_degenerate, kT)
           / (N_v * fermi_half(mu_degenerate / kT)) - 1) < 1e-5

degenerate_rows = []
for density in (1e17, 1e18, 1e19):
    u_low = target * density / (2 * N_v)
    u_high = (1 - target) * density / (4 * N_v)
    eta_low = inverse_fermi_half(u_low)
    needed = kT * (eta_low - inverse_fermi_half(u_high))
    first_order = D + kT * (u_low - u_high) / (2 * np.sqrt(2))
    eta_fixed = brentq(lambda eta: 2 * N_v * fermi_half(eta)
                       + 4 * N_v * fermi_half(eta - D / kT) - density,
                       -25, 15, xtol=1e-12)
    f_fixed = 2 * N_v * fermi_half(eta_fixed) / density
    assert abs(fraction_from_sum(needed, kT * eta_low, kT) - target) < 1e-5
    assert abs(fraction_from_sum(D, kT * eta_fixed, kT) - f_fixed) < 1e-5
    # The omitted second-order term is at most a few percent of the shift.
    assert abs((first_order - D) / (needed - D) - 1) < 0.03
    assert needed > D and f_fixed < target
    degenerate_rows.append((density, f_fixed, needed, first_order))

# Thin (001) channel with one subband for each type of valley.
plane_x, plane_y = k_squared[0][:, :, 0], k_squared[1][:, :, 0]


def sheet_sum(edge, mass_x, mass_y):
    energy = kinetic * (plane_x / mass_x + plane_y / mass_y)
    return expit((mu_dilute - edge - energy) / kT).sum()


def sheet_fraction(spacing):
    low = 2 * sheet_sum(0.0, m_t, m_t)
    high = 2 * sheet_sum(spacing, m_l, m_t) + 2 * sheet_sum(spacing, m_t, m_l)
    return low / (low + high)


r_sheet = np.sqrt(m_l / m_t)
D_sheet = kT * np.log(2 * target / (1 - target) * r_sheet)
D_sheet_sum = brentq(lambda s: sheet_fraction(s) - target, 0, 0.2, xtol=1e-12)
assert abs(D_sheet_sum - D_sheet) < 1e-7
f_sheet = sheet_fraction(D)
shift_dos = kT * np.log(dos_ratio_trial)

# Strain: the free normal strain follows from minimum elastic energy.
strain = D / (xi_u * (1 + 2 * c12_over_c11))
normal_strain = -2 * c12_over_c11 * strain


def elastic_energy(p):
    """Energy over C11 for unit in-plane strains and normal strain p."""
    return 0.5 * (2 + p**2) + c12_over_c11 * (1 + 2 * p)


relaxed = minimize_scalar(elastic_energy, bracket=(-2, 0)).x
tensor = strain * np.diag([1.0, 1.0, relaxed])
edges = [xi_d * np.trace(tensor) + xi_u * n @ tensor @ n for n in np.eye(3)]
assert abs(relaxed * strain - normal_strain) < 1e-8
assert abs(edges[0] - edges[2] - D) < 1e-6
assert abs(edges[1] - edges[2] - D) < 1e-6
strain_soft = D / (8.0 * (1 + 2 * c12_over_c11))
strain_stiff = D / (10.0 * (1 + 2 * c12_over_c11))

D_wrong = kT * np.log(target / (1 - target))

print(f"Temperature: {temperature:.0f} K")
print(f"Target fraction in lowered pair: {target:.2f}")
print(f"Thermal energy kT: {1e3*kT:.3f} meV")
print(f"Logarithm ln[2f/(1-f)]: {np.log(2*target/(1-target)):.4f}")
print(f"Required splitting, formula: {1e3*D:.2f} meV")
print(f"Required splitting, k-space sum: {1e3*D_sum:.2f} meV")
print(f"Required splitting in SI: {D*const.e:.4e} J")
print(f"Boltzmann factor exp(-D/kT): {np.exp(-D/kT):.5f}")
print(f"Fraction without splitting: {fraction_formula(0, kT):.4f}")
print(f"Fraction at 75 meV: {fraction_formula(0.075, kT):.4f}")
print(f"Slope df/dD at target: {slope*1e-3:.5f} per meV")
print(f"Splitting if valley count is forgotten: {1e3*D_wrong:.2f} meV")
print(f"True fraction at that splitting: {fraction_formula(D_wrong, kT):.4f}")
print(f"Rough masses m_l, m_t: {m_l:.2f}, {m_t:.2f} electron masses")
print(f"Density-of-states mass m_d: {m_d:.4f} electron masses")
print(f"Effective density of one valley N_v: {N_v:.3e} cm^-3")
print(f"Rough Xi_u: {xi_u:.1f} eV; rough C12/C11: {c12_over_c11:.2f}")
print(f"In-plane tensile strain: {100*strain:.3f} percent")
print(f"Normal strain: {100*normal_strain:.3f} percent")
print(f"In-plane strain for Xi_u = 8 eV: {100*strain_soft:.3f} percent")
print(f"In-plane strain for Xi_u = 10 eV: {100*strain_stiff:.3f} percent")
print(f"Rough full Si-Ge mismatch: {100*full_mismatch:.1f} percent")
print(f"Rough buffer Ge fraction: {strain/full_mismatch:.2f}")
for density, f_fixed, needed, first_order in degenerate_rows:
    print(f"Density {density:.0e} cm^-3: fraction at D = {f_fixed:.4f}")
    print(f"  required splitting: {1e3*needed:.2f} meV")
    print(f"  first-order estimate: {1e3*first_order:.2f} meV")
print(f"Nonparabolicity: {alpha_nonparabolic:.1f} per eV")
print(f"  change of valley density: {100*density_gain:.2f} percent")
print(f"  fraction at D: {f_nonparabolic:.4f}")
print(f"Fraction at D and {hot_temperature:.0f} K: {f_hot:.4f}")
print(f"Required splitting at {hot_temperature:.0f} K: {1e3*D_hot:.2f} meV")
print(f"Assumed raised/lowered DOS ratio: {dos_ratio_trial:.2f}")
print(f"  added splitting: {1e3*shift_dos:.2f} meV")
print(f"Thin-channel DOS ratio: {r_sheet:.3f}")
print(f"Thin-channel fraction at spacing D: {f_sheet:.4f}")
print(f"Thin-channel required subband spacing: {1e3*D_sheet:.2f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 300 K
Target fraction in lowered pair: 0.90
Thermal energy kT: 25.852 meV
Logarithm ln[2f/(1-f)]: 2.8904
Required splitting, formula: 74.72 meV
Required splitting, k-space sum: 74.72 meV
Required splitting in SI: 1.1972e-20 J
Boltzmann factor exp(-D/kT): 0.05556
Fraction without splitting: 0.3333
Fraction at 75 meV: 0.9010
Slope df/dD at target: 0.00348 per meV
Splitting if valley count is forgotten: 56.80 meV
True fraction at that splitting: 0.8182
Rough masses m_l, m_t: 0.92, 0.19 electron masses
Density-of-states mass m_d: 0.3214 electron masses
Effective density of one valley N_v: 4.573e+18 cm^-3
Rough Xi_u: 9.0 eV; rough C12/C11: 0.39
In-plane tensile strain: 0.466 percent
Normal strain: -0.364 percent
In-plane strain for Xi_u = 8 eV: 0.525 percent
In-plane strain for Xi_u = 10 eV: 0.420 percent
Rough full Si-Ge mismatch: 4.2 percent
Rough buffer Ge fraction: 0.11
Density 1e+17 cm^-3: fraction at D = 0.8997
  required splitting: 74.81 meV
  first-order estimate: 74.81 meV
Density 1e+18 cm^-3: fraction at D = 0.8970
  required splitting: 75.57 meV
  first-order estimate: 75.57 meV
Density 1e+19 cm^-3: fraction at D = 0.8689
  required splitting: 83.10 meV
  first-order estimate: 83.22 meV
Nonparabolicity: 0.5 per eV
  change of valley density: 4.90 percent
  fraction at D: 0.9000
Fraction at D and 400 K: 0.8138
Required splitting at 400 K: 99.63 meV
Assumed raised/lowered DOS ratio: 1.05
  added splitting: 1.26 meV
Thin-channel DOS ratio: 2.200
Thin-channel fraction at spacing D: 0.8035
Thin-channel required subband spacing: 95.11 meV
ALL CHECKS PASSED
```
